# Fast marching for arrival times of fronts with positive isotropic speed: verification in Python

```python
"""
Result under test: for a front with positive, position-only normal speed F,
the upwind equations  sum_axes max(T - a_axis, 0)^2 = (h/F)^2  have one solution,
and fast marching finds it by accepting every node once in order of arrival time.
T: arrival time; a_axis: smaller neighbour value on an axis; h: grid spacing;
s = h/F: time to cross one cell. Arrays are indexed [row (depth), column (x)].
The example is an etch front under a mask, in a slow film on a fast layer.
Energies in eV, lengths in angstrom, times in seconds unless labelled otherwise.
"""
import heapq
import math
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize, minimize_scalar

INF = math.inf
rng = np.random.default_rng(7)


def local_update(a, b, s):
    """Closed-form root of the two-dimensional upwind equation."""
    if a > b:
        a, b = b, a
    if a == INF:
        return INF
    if b - a >= s:
        return a + s
    return 0.5 * (a + b + math.sqrt(2 * s * s - (b - a) ** 2))


def axis_minima(T, i, j, rows, cols):
    a = min(T[i - 1][j] if i > 0 else INF, T[i + 1][j] if i < rows - 1 else INF)
    b = min(T[i][j - 1] if j > 0 else INF, T[i][j + 1] if j < cols - 1 else INF)
    return a, b


def fast_march(speed, h, source):
    """Return arrival times, acceptance sequence and number of recomputations."""
    rows, cols = speed.shape
    cell_time = (h / speed).tolist()
    T = [[INF] * cols for _ in range(rows)]
    trial = dict(source)
    heap = [(value, node) for node, value in source.items()]
    heapq.heapify(heap)
    sequence, recomputed = [], 0
    while heap:
        t, (i, j) = heapq.heappop(heap)
        if T[i][j] < INF:
            continue
        T[i][j] = t
        sequence.append(t)
        for k, m in ((i - 1, j), (i + 1, j), (i, j - 1), (i, j + 1)):
            if not (0 <= k < rows and 0 <= m < cols):
                continue
            if T[k][m] < INF or (k, m) in source:
                continue
            a, b = axis_minima(T, k, m, rows, cols)
            new = local_update(a, b, cell_time[k][m])
            recomputed += 1
            if new < trial.get((k, m), INF):
                trial[(k, m)] = new
                heapq.heappush(heap, (new, (k, m)))
    return np.array(T), np.array(sequence), recomputed


def array_minima(T):
    P = np.pad(T, 1, constant_values=1e9)
    return (np.minimum(P[:-2, 1:-1], P[2:, 1:-1]),
            np.minimum(P[1:-1, :-2], P[1:-1, 2:]))


def fixed_point(speed, h, source, start):
    """Solve the same equations by simultaneous iteration, with no ordering."""
    s = h / speed
    T = np.full(speed.shape, float(start))
    for node, value in source.items():
        T[node] = value
    for count in range(1, 10001):
        a, b = array_minima(T)
        low, gap = np.minimum(a, b), np.abs(a - b)
        both = 0.5 * (a + b + np.sqrt(np.maximum(2 * s * s - gap ** 2, 0)))
        new = np.where(gap >= s, low + s, both)
        for node, value in source.items():
            new[node] = value
        change = np.max(np.abs(new - T))
        T = new
        if change < 1e-13:
            return T, count
    raise AssertionError("fixed-point iteration did not settle")


def path_update(t_x, t_y, inverse_D):
    """Least time to a node through the segment joining two unit neighbours."""
    def time(w):
        q = np.array([w, 1 - w])
        return w * t_x + (1 - w) * t_y + math.sqrt(q @ inverse_D @ q)
    inner = minimize_scalar(time, bounds=(0, 1), method="bounded",
                            options={"xatol": 1e-10})
    return min(inner.fun, time(0.0), time(1.0))


# Local update against root finding and against least-time paths.
root_error = path_error = 0.0
smallest_gap = INF
for _ in range(300):
    a, b = rng.uniform(0, 3, 2)
    s = rng.uniform(0.3, 2)

    def defect(t, a=a, b=b, s=s):
        return max(t - a, 0) ** 2 + max(t - b, 0) ** 2 - s * s
    root = brentq(defect, min(a, b), min(a, b) + 2 * s, xtol=1e-13)
    root_error = max(root_error, abs(root - local_update(a, b, s)))
    path = path_update(a, b, s * s * np.eye(2))
    path_error = max(path_error, abs(path - root))
    smallest_gap = min(smallest_gap, (root - min(a, b)) / s)
assert root_error < 1e-10
assert path_error < 1e-8
assert smallest_gap >= 1 / math.sqrt(2) - 1e-10

# Marching against unordered iteration from above and from below.
random_speed = rng.uniform(0.5, 2.0, (30, 30))
random_source = {(4, 5): 0.0, (22, 17): 1.5}
marched, sequence, random_work = fast_march(random_speed, 1.0, random_source)
above, count_above = fixed_point(random_speed, 1.0, random_source, 1e6)
below, count_below = fixed_point(random_speed, 1.0, random_source, 0.0)
difference_above = np.max(np.abs(marched - above))
difference_below = np.max(np.abs(marched - below))
assert difference_above < 1e-10 and difference_below < 1e-10
assert len(sequence) == marched.size and np.all(np.diff(sequence) >= 0)
assert random_work <= 4 * marched.size
a, b = array_minima(marched)
residual = (np.maximum(marched - a, 0) ** 2 + np.maximum(marched - b, 0) ** 2
            - 1 / random_speed ** 2)
for node in random_source:
    residual[node] = 0
assert np.max(np.abs(residual)) < 1e-10

# Smooth variable-speed solution: two-sided error bound and first order.
smooth_errors, smooth_bounds = [], []
for n in (20, 40, 80):
    h = 1 / n
    y, x = np.meshgrid(np.arange(n + 1) * h, np.arange(n + 1) * h, indexing="ij")
    exact = x + x ** 2 / 2 + y + y ** 2 / 4 + x * y / 2
    speed = 1 / np.hypot(1 + x + y / 2, 1 + y / 2 + x / 2)
    source = {(i, j): float(exact[i, j]) for i in range(n + 1)
              for j in range(n + 1) if i == 0 or j == 0}
    numeric, _, _ = fast_march(speed, h, source)
    largest_second_derivative = 1.0
    q = math.sqrt(2) * largest_second_derivative * h * speed.max() / 2
    assert np.all(numeric >= exact / (1 + q) - 1e-12)
    assert np.all(numeric <= exact / (1 - q) + 1e-12)
    relative = np.abs(numeric[1:, 1:] / exact[1:, 1:] - 1)
    smooth_errors.append(np.max(np.abs(numeric - exact)))
    smooth_bounds.append((h, q, relative.max()))
smooth_ratio = smooth_errors[1] / smooth_errors[2]
assert 1.7 < smooth_ratio < 2.3

# Direction-dependent speed: a plane front that needs a later neighbour.
D = np.array([[1.0, 0.8], [0.8, 1.0]])
gradient = np.array([-0.3, 1.0])
gradient /= math.sqrt(gradient @ D @ gradient)
ray = D @ gradient
left_value, lower_value = -gradient[0], -gradient[1]
inverse_D = np.linalg.inv(D)
full_value = path_update(left_value, lower_value, inverse_D)
earlier_only = lower_value + math.sqrt(inverse_D[1, 1])
assert np.all(ray > 0) and abs(full_value) < 1e-8
assert left_value > full_value + 0.1 and earlier_only > full_value + 0.1

# Etch speeds from thermally activated removal.
temperature = 400.0
removal_step = 2.0
barriers = (1.00, 0.95)
kT = constants.k * temperature / constants.e
attempt_rate = kT / (constants.h / constants.e)
F1, F2 = (removal_step * attempt_rate * math.exp(-E / kT) for E in barriers)
hartree = constants.physical_constants["Hartree energy in eV"][0]
time_unit = constants.physical_constants["atomic unit of time"][0]
bohr = constants.physical_constants["Bohr radius"][0] * 1e10
speed_atomic = (removal_step / bohr) * (kT / hartree) / (2 * math.pi)
speed_atomic *= math.exp(-(barriers[0] / hartree) / (kT / hartree))
assert abs(speed_atomic * bohr / time_unit / F1 - 1) < 1e-7

# Times under the mask from formulas and from direct path minimization.
film, opening, width, depth = 40.0, 40.0, 320.0, 80.0
sine = F1 / F2
cosine = math.sqrt(1 - sine ** 2)
crossover = 2 * film * math.sqrt((F2 + F1) / (F2 - F1))


def time_from_below(X):
    return 2 * film * cosine / F1 + X / F2


def least_path_time(X):
    """Minimize over both crossing points, then compare with the direct path."""
    def time(u):
        return (math.hypot(film, u[0]) / F1 + (X - u[0] - u[1]) / F2
                + math.hypot(film, u[1]) / F1)
    best = minimize(time, [X / 4, X / 5], bounds=[(0, X / 2)] * 2,
                    method="L-BFGS-B", options={"ftol": 1e-14, "gtol": 1e-9})
    return min(best.fun, X / F1)


distances = (60, 120, 180, 260)
path_times = {X: least_path_time(X) for X in distances}
for X in distances:
    formula = min(X / F1, time_from_below(X))
    assert abs(path_times[X] / formula - 1) < 1e-6
switch = brentq(lambda X: X / F1 - time_from_below(X), 20, 300)
assert abs(switch - crossover) < 1e-8


def etch_problem(h):
    rows, cols = round(depth / h) + 1, round(width / h) + 1
    speed = np.full((rows, cols), F1)
    speed[round(film / h):, :] = F2
    source = {(0, j): 0.0 for j in range(round(opening / h) + 1)}
    return speed, source


etch_results = []
for h in (4, 2, 1):
    speed, source = etch_problem(h)
    T, order, work = fast_march(speed, h, source)
    assert np.all(np.diff(order) >= 0) and len(order) == T.size
    assert work <= 4 * T.size
    marched_times = {X: T[0, round((opening + X) / h)] for X in distances}
    for X in distances:
        assert abs(marched_times[X] - path_times[X]) < h / F1
    etch_results.append((h, T.size, work / T.size, marched_times[260]))
    if h == 4:
        coarse_T = T
first = next(j for j in range(int(opening) + 1, T.shape[1]) if T[0, j] > T[1, j])
marched_crossover = first - opening
assert abs(marched_crossover - crossover) < 4

# Row-by-row passes on the coarse grid: one pass fails, repetition recovers.
h = 4
speed, source = etch_problem(h)
rows, cols = speed.shape
R = [[INF] * cols for _ in range(rows)]
for i, j in source:
    R[i][j] = 0.0
row_passes = 0
target = round((opening + 260) / h)
while True:
    changed = False
    for i in range(rows):
        for j in range(cols):
            if (i, j) in source:
                continue
            a, b = axis_minima(R, i, j, rows, cols)
            new = local_update(a, b, h / speed[i, j])
            if new < R[i][j] - 1e-12:
                R[i][j] = new
                changed = True
    if not changed:
        break
    row_passes += 1
    if row_passes == 1:
        single_pass_time = R[0][target]
    assert row_passes < 500
assert row_passes > 1
assert abs(single_pass_time - 260 / F1) < 1e-8
assert single_pass_time > 1.3 * coarse_T[0, target]
assert np.max(np.abs(np.array(R) - coarse_T)) < 1e-8

print(f"update minus numerical root, largest: {root_error:.1e}")
print(f"update minus least-time path, largest: {path_error:.1e}")
print(f"smallest (T - min a)/s found: {smallest_gap:.4f}")
print(f"random grid: nodes {marched.size}, recomputations {random_work}")
print(f"iterations from above {count_above}, from below {count_below}")
print(f"march minus iteration, above: {difference_above:.1e}")
print(f"march minus iteration, below: {difference_below:.1e}")
for h, q, relative in smooth_bounds:
    print(f"smooth test h={h:.4f}: q={q:.5f}, largest relative error={relative:.5f}")
print(f"smooth test, error ratio on last halving of h: {smooth_ratio:.3f}")
print(f"anisotropic: gradient ({gradient[0]:.3f}, {gradient[1]:.3f})")
print(f"anisotropic: ray direction ({ray[0]:.3f}, {ray[1]:.3f})")
print(f"anisotropic: left value {left_value:.3f}, lower value {lower_value:.3f}")
print(f"anisotropic: node from both neighbours {abs(full_value):.3f}")
print(f"anisotropic: node from earlier neighbour only {earlier_only:.3f}")
print(f"temperature: {temperature:.0f} K, kT: {kT:.5f} eV")
print(f"barriers: film {barriers[0]:.2f} eV, lower layer {barriers[1]:.2f} eV")
print(f"thickness removed per event: {removal_step:.1f} angstrom")
print(f"attempt rate kT/h: {attempt_rate:.4e} 1/s")
print(f"speed in film F1: {F1:.4f} angstrom/s")
print(f"speed in lower layer F2: {F2:.4f} angstrom/s")
print(f"speed ratio F2/F1: {F2 / F1:.4f}")
print(f"film thickness {film:.0f}, opening edge at x = {opening:.0f} angstrom")
print(f"grid width {width:.0f}, grid depth {depth:.0f} angstrom")
print(f"ray angle from vertical: {math.degrees(math.asin(sine)):.2f} degrees")
print(f"crossover distance, formula: {crossover:.2f} angstrom")
print(f"crossover distance, marching at h=1: {marched_crossover:.0f} angstrom")
for X in distances:
    print(f"X={X} angstrom: direct {X / F1:.3f} s, least path {path_times[X]:.3f} s,"
          f" marched (h=1) {marched_times[X]:.3f} s")
for h, nodes, work, value in etch_results:
    print(f"h={h} angstrom: nodes {nodes}, recomputations/node {work:.3f},"
          f" T(260)={value:.3f} s, error {value - path_times[260]:+.3f} s")
print(f"one slow cell at h=1 takes {1 / F1:.3f} s")
print(f"single row-by-row pass, h=4: T(260) = {single_pass_time:.3f} s")
print(f"row-by-row passes that changed values, h=4: {row_passes}")
print(f"least path time at X=260: {path_times[260] / time_unit:.4e} atomic units")
print("no test failed")
```

Running it gives:

```
update minus numerical root, largest: 2.2e-14
update minus least-time path, largest: 2.2e-14
smallest (T - min a)/s found: 0.7075
random grid: nodes 900, recomputations 1740
iterations from above 37, from below 50
march minus iteration, above: 0.0e+00
march minus iteration, below: 0.0e+00
smooth test h=0.0500: q=0.02500, largest relative error=0.01238
smooth test h=0.0250: q=0.01250, largest relative error=0.00676
smooth test h=0.0125: q=0.00625, largest relative error=0.00362
smooth test, error ratio on last halving of h: 1.959
anisotropic: gradient (-0.384, 1.280)
anisotropic: ray direction (0.640, 0.973)
anisotropic: left value 0.384, lower value -1.280
anisotropic: node from both neighbours 0.000
anisotropic: node from earlier neighbour only 0.386
temperature: 400 K, kT: 0.03447 eV
barriers: film 1.00 eV, lower layer 0.95 eV
thickness removed per event: 2.0 angstrom
attempt rate kT/h: 8.3346e+12 1/s
speed in film F1: 4.1925 angstrom/s
speed in lower layer F2: 17.8832 angstrom/s
speed ratio F2/F1: 4.2655
film thickness 40, opening edge at x = 40 angstrom
grid width 320, grid depth 80 angstrom
ray angle from vertical: 13.56 degrees
crossover distance, formula: 101.59 angstrom
crossover distance, marching at h=1: 99 angstrom
X=60 angstrom: direct 14.311 s, least path 14.311 s, marched (h=1) 14.311 s
X=120 angstrom: direct 28.623 s, least path 25.260 s, marched (h=1) 25.150 s
X=180 angstrom: direct 42.934 s, least path 28.615 s, marched (h=1) 28.505 s
X=260 angstrom: direct 62.016 s, least path 33.089 s, marched (h=1) 32.979 s
h=4 angstrom: nodes 1701, recomputations/node 1.934, T(260)=32.526 s, error -0.563 s
h=2 angstrom: nodes 6601, recomputations/node 1.966, T(260)=32.837 s, error -0.252 s
h=1 angstrom: nodes 26001, recomputations/node 1.983, T(260)=32.979 s, error -0.110 s
one slow cell at h=1 takes 0.239 s
single row-by-row pass, h=4: T(260) = 62.016 s
row-by-row passes that changed values, h=4: 11
least path time at X=260: 1.3679e+18 atomic units
no test failed
```
